**Partial-wave convergence of ⟨δ(r12)⟩ for a trapped electron pair and electron–positron pair**

For an S state of two unit-mass particles with charge product $q$ and cusp slope $\gamma=q/2$, the contact density $\delta$ truncated at partial waves $l\le L$ has, to leading order at large $l$ and $L$, increments $-2\gamma\langle r\rangle_c\delta/(l+\frac12)^2$ and remainder $2\gamma\langle r\rangle_c\delta/(L+1)$, where $\langle r\rangle_c$ is the mean distance from the centre over the coalescence density. The model is a harmonic trap with $\omega=\frac12$ atomic unit and $q=\pm1$, solved through the separated relative motion, by projection to $l=80$ and by CI to $L=14$. The program asserts the Legendre coefficients of $r_{12}$ and their partial sums against quadrature, the $l^{-6}$ wave norm, the angular fraction $(l+1)/(2l+1)$, the slow limit of the Dirac cross section, the cusp slope and the closed-form Hooke's-atom results. It also asserts that the fitted CI coefficients match $2\gamma\langle r\rangle_c$ within 2 % (remainder) and 3 % (increments), that the exponents for energy, $\delta$ and the CI–projection difference are near 3, 1 and 2, and that two-point extrapolation cuts the error at least fourfold. The output shows fitted magnitudes of 1.124 to 1.127 against 1.1284, and errors of $+7.6$ % in the Darwin energy (reference value $-2.148\times10^{-5}$ eV) and $-7.5$ % in the spin-averaged annihilation rate (reference value 5.208 ns$^{-1}$) at $L=14$.

## Verification by program

```python
# Result under test (atomic units): for an S state of two unit-mass particles with
# charge product q and cusp psi = psi(r,r)(1 + gamma*u), u = r12, gamma = q/2, the contact
# density delta = <delta(r12)> truncated at partial waves l <= L obeys
#   delta_l - delta_(l-1) -> -2 gamma <r>_c delta / (l+1/2)^2
#   delta_L - delta       ->  2 gamma <r>_c delta / (L+1)
# <r^n>_c: moments of r over |psi(r,r)|^2/delta. Darwin energy = -pi alpha^2 delta,
# spin-averaged two-photon rate = pi r0^2 c delta.
# Model: H = -(lap1+lap2)/2 + omega^2 (r1^2+r2^2)/2 + q/u, omega = 1/2, q = +1 or -1.
# Roads: separated relative motion (reference), projection by quadrature, variational CI.
import numpy as np
import mpmath as mp
from numpy.polynomial.legendre import leggauss
from scipy.special import eval_legendre, eval_jacobi
from scipy.linalg import eigh, cholesky, cho_solve, block_diag
from scipy.constants import physical_constants as pc, alpha, c as clight

pi = np.pi
hartree = pc['Hartree energy in eV'][0]
bohr_m = pc['Bohr radius'][0]
bohr = bohr_m * 1e10
t_au = pc['atomic unit of time'][0]
r0 = pc['classical electron radius'][0]
omega = 0.5

def gauss(n, a, b):
    x, w = leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w

def stieltjes(x, w, n):
    a, b = np.zeros(n), np.zeros(n + 1)
    b[0] = np.sqrt(w.sum())
    prev, cur = np.zeros_like(x), np.ones_like(x) / b[0]
    for k in range(n):
        a[k] = np.sum(w * x * cur**2)
        nxt = (x - a[k]) * cur - b[k] * prev
        b[k + 1] = np.sqrt(np.sum(w * nxt**2))
        prev, cur = cur, nxt / b[k + 1]
    return a, b

def polys(a, b, x):
    p, d = [np.ones_like(x) / b[0]], [np.zeros_like(x)]
    pm, dm = np.zeros_like(x), np.zeros_like(x)
    for k in range(len(a) - 1):
        pn = ((x - a[k]) * p[k] - b[k] * pm) / b[k + 1]
        dn = (p[k] + (x - a[k]) * d[k] - b[k] * dm) / b[k + 1]
        pm, dm = p[k], d[k]
        p.append(pn)
        d.append(dn)
    return np.array(p), np.array(d)

def slope(e1, e2, n1, n2):
    return np.log(abs(e1 / e2)) / np.log(n2 / n1)

def s_tail(L):
    return 1 / (2 * L + 1) + 1 / (2 * L + 3)

# Legendre coefficients of r12 by angular quadrature against the closed forms
LP = 80
ls = np.arange(LP + 1)
th, wth = gauss(240, 0, pi)
proj = (ls[:, None] + 0.5) * eval_legendre(ls[:, None], np.cos(th)) * np.sin(th) * wth
on_slice = proj @ (2 * np.sin(th / 2))
assert np.allclose(on_slice, -1 / ((ls + 0.5)**2 - 1), atol=1e-11, rtol=0)
assert np.allclose(np.cumsum(on_slice), s_tail(ls), atol=1e-10, rtol=0)
ra, rb = 0.7, 1.3
off = proj @ np.sqrt(ra**2 + rb**2 - 2 * ra * rb * np.cos(th))
form = ra**(ls + 2.) / ((2 * ls + 3) * rb**(ls + 1.)) - ra**ls / ((2 * ls - 1) * rb**(ls - 1.))
assert np.allclose(off, form, atol=1e-11, rtol=0)

# norm of wave l of r12 times a Gaussian: x = r</r>, hyperangular weight x^2/(1+x^2)^3
x, wx0 = gauss(96, 0, 1)
wx = wx0 * x**2 / (1 + x**2)**3
def wave_norm(l):
    f = x**(l + 2) / (2 * l + 3) - x**l / (2 * l - 1)
    return np.sum(wx * f**2 / (1 + x**2)) / (2 * l + 1)
p_norm = slope(wave_norm(30), wave_norm(60), 30.5, 60.5)
assert abs(p_norm - 6) < 0.1

# non-S factor: l1 = l+1 part of cos(theta1) P_l(n1.n2) at n1 = n2, by sphere quadrature
ct, wct = leggauss(40)
phi = np.arange(64) * 2 * pi / 64
c2 = 0.6
cg = ct[:, None] * c2 + np.sqrt(1 - ct**2)[:, None] * np.sqrt(1 - c2**2) * np.cos(phi)
for l in (1, 5, 12):
    val = (2 * l + 3) / (4 * pi) * (2 * pi / 64) * np.sum(
        wct[:, None] * ct[:, None] * eval_legendre(l, cg) * eval_legendre(l + 1, cg))
    assert abs(val - c2 * (l + 1) / (2 * l + 1)) < 1e-11

# slow limit of the Dirac two-photon cross section: sigma*v/(pi r0^2 c) -> 1
mp.mp.dps = 40
beta = mp.mpf('1e-5')
gl = 1 / mp.sqrt(1 - beta**2)
pl = mp.sqrt(gl**2 - 1)
sig = ((gl**2 + 4 * gl + 1) / pl**2 * mp.log(gl + pl) - (gl + 3) / pl) / (gl + 1)
assert abs(sig * beta - 1) < 1e-8
rate_ns = pi * alpha**3 / t_au * 1e-9
assert abs(rate_ns / (pi * r0**2 * clight / bohr_m**3 * 1e-9) - 1) < 1e-8
darwin_ev = -pi * alpha**2 * hartree

# relative motion: phi(u) = g(u) exp(-omega u^2/4)/sqrt(4 pi)
u, wu = gauss(160, 0, 22)
wu = wu * u**2 * np.exp(-omega * u**2 / 2)
au, bu = stieltjes(u, wu, 24)
pu, du = polys(au, bu, u)
def relative(q):
    gr = du - omega * u / 2 * pu
    h = (gr * wu) @ gr.T + (pu * wu * (omega**2 * u**2 / 4 + q / u)) @ pu.T
    e, v = eigh(h)
    return e[0] + 1.5 * omega, v[:, 0]

# moments over the coalescence density, proportional to exp(-2 omega r^2)
r, wr = gauss(60, 0, 7)
wr = wr * 4 * pi * r**2 * (2 * omega / pi)**1.5 * np.exp(-2 * omega * r**2)
r1m, r2m = np.sum(wr * r), np.sum(wr * r**2)
assert abs(wr.sum() - 1) < 1e-12 and abs(r1m - 2 / np.sqrt(2 * pi * omega)) < 1e-12
pslice = polys(au, bu, 2 * r[:, None] * np.sin(th / 2))[0]

# CI basis: polynomial(R) exp(-omega R^2/2) * x^l Jacobi_m(x) * P_l, R^2 = r1^2 + r2^2
LM, M, N = 14, 14, 12
R, wR = gauss(100, 0, 14)
wR = wR * R**5 * np.exp(-omega * R**2)
aR, bR = stieltjes(R, wR, N)
pR, dR = polys(aR, bR, R)
gR = dR - omega * R * pR
h_rad = 0.5 * (gR * wR) @ gR.T + 0.5 * omega**2 * (pR * wR * R**2) @ pR.T
inv_r2, inv_r1 = (pR * wR / R**2) @ pR.T, (pR * wR / R) @ pR.T
m = np.arange(M)[:, None]
ang, lam, at_one = [], [], []
for l in range(LM + 1):
    jac = eval_jacobi(m, 0.0, 2.0 * l + 2, 2 * x - 1)
    djac = (m > 0) * (m + 2 * l + 3) * eval_jacobi(np.maximum(m - 1, 0), 1.0, 2.0 * l + 3, 2 * x - 1)
    f, df = x**l * jac, l * x**(l - 1.0) * jac + x**l * djac
    tr = np.linalg.inv(np.linalg.cholesky((f * wx) @ f.T))
    f, df = tr @ f, tr @ df
    s2 = wx * (1 + x**2)**2
    lam.append(0.5 * (df * s2) @ df.T + 0.5 * l * (l + 1) * (f * s2 / x**2) @ f.T)
    ang.append(f)
    at_one.append(tr.sum(axis=1) * np.sqrt(l + 0.5))
at_one = np.concatenate(at_one)
z, wz = leggauss(40)
ks = np.arange(2 * LM + 1)
pk = eval_legendre(ks[:, None], z)
xk = x[None, :]**ks[:, None]
W = np.zeros(((LM + 1) * M, (LM + 1) * M))
for l in range(LM + 1):
    for j in range(LM + 1):
        gaunt = np.sqrt((l + 0.5) * (j + 0.5)) * (pk @ (wz * pk[l] * pk[j]))
        pot = (gaunt @ xk) * np.sqrt(1 + x**2)
        W[l * M:(l + 1) * M, j * M:(j + 1) * M] = (ang[l] * wx * pot) @ ang[j].T
H0 = np.kron(block_diag(*lam), inv_r2) + np.kron(np.eye((LM + 1) * M), h_rad)
V = np.kron(W, inv_r1)

def ci(q, shift):
    h = H0 + q * V
    h[np.diag_indices_from(h)] -= shift
    low = cholesky(h, lower=True, check_finite=False)
    v, es, ds = np.array([1.0]), [], []
    for L in range(LM + 1):
        n = (L + 1) * M * N
        sub = np.asfortranarray(low[:n, :n])
        v = np.concatenate([v, np.zeros(n - len(v))])
        for it in range(200):
            w = cho_solve((sub, True), v, check_finite=False)
            e = shift + 1 / (v @ w)
            w /= np.linalg.norm(w)
            change = np.linalg.norm(w - v)
            v = w
            if change < 1e-11:
                break
        assert change < 1e-9
        f = (at_one[:(L + 1) * M] @ v.reshape(-1, N)) @ pR
        es.append(e)
        ds.append(np.sum(wR / R**3 * f**2) / (8 * np.sqrt(2) * pi))
    return np.array(es), np.array(ds)

print(f"hartree = {hartree:.5f} eV, bohr = {bohr:.6f} A, alpha = 1/{1/alpha:.4f}")
print(f"trap quantum hbar*omega = {omega*hartree:.4f} eV")
print(f"<r>_c = {r1m*bohr:.5f} A, <r^2>_c = {r2m*bohr**2:.5f} A^2, |gamma| = {0.5/bohr:.5f} 1/A")
print(f"|2 gamma <r>_c| = {r1m:.5f}, gamma^2 <r^2>_c = {r2m/4:.5f} (dimensionless)")
print(f"Darwin factor = {darwin_ev*bohr**3:.5e} eV A^3, rate factor = {rate_ns*bohr**3:.5f} A^3/ns")
print(f"decay exponent of wave norm, l=30 to 60: {p_norm:.3f}")
print(f"L for 1 percent from the leading term: {r1m/0.01-1:.0f}")

Ls = np.arange(LM + 1)
for q, name, fac, obs in ((1, "electron pair", darwin_ev, "E_D2/eV"),
                          (-1, "electron-positron pair", rate_ns, "rate/ns^-1")):
    gam = q / 2
    A = 2 * gam * r1m
    E, cf = relative(q)
    p0, d0 = polys(au, bu, np.zeros(1))
    g0 = cf @ p0[:, 0]
    cusp = cf @ d0[:, 0] / g0
    delta = g0**2 / (4 * pi)
    assert abs(cusp - gam) < 1e-3
    waves = np.tensordot(cf, pslice, axes=1) @ proj.T
    dproj = wr @ np.cumsum(waves, axis=1)**2 / (4 * pi)
    res = dproj / delta - 1 - A * s_tail(ls) - gam**2 * r2m * s_tail(ls)**2
    inc80 = (dproj[LP] - dproj[LP - 1]) / delta * (LP + 0.5)**2
    assert abs(inc80 / (-A) - 1) < 0.02
    print(f"--- {name} ---")
    if q == 1:
        assert abs(E - 2) < 1e-10
        assert abs(delta * 4 * pi * (8 + 5 * np.sqrt(pi)) - 1) < 1e-9
        assert np.max(abs(res)) < 1e-8
    else:
        p_res = slope(res[20], res[40], 21, 41)
        assert abs(p_res - 3) < 0.3
        print(f"exponent of projection residual, L=20 to 40: {p_res:.3f}")
    es, ds = ci(q, E - 0.02)
    assert np.all(es > E) and np.all(np.diff(es) < 0)
    assert np.all(q * np.diff(ds) < 0) and np.all(q * (ds - delta) > 0)
    sel = Ls[6:]
    fit_rem = np.polyfit(1 / (sel + 1), (ds[sel] / delta - 1) * (sel + 1), 2)
    fit_inc = np.polyfit(1 / (sel + 0.5), (ds[sel] - ds[sel - 1]) / delta * (sel + 0.5)**2, 2)
    assert abs(fit_rem[-1] / A - 1) < 0.02
    assert abs(fit_inc[-1] / (-A) - 1) < 0.03
    p_e = slope(es[9] - E, es[14] - E, 10, 15)
    p_d = slope(ds[9] - delta, ds[14] - delta, 10, 15)
    gap = ds - dproj[:LM + 1]
    p_gap = slope(gap[9], gap[14], 10, 15)
    assert abs(p_e - 3) < 0.3 and abs(p_d - 1) < 0.15 and abs(p_gap - 2) < 0.5
    print(f"reference E = {E*hartree:.5f} eV, cusp slope = {cusp/bohr:.5f} 1/A")
    print(f"reference delta = {delta/bohr**3:.6f} A^-3 = {delta:.6f} bohr^-3")
    print(f"reference {obs} = {fac*delta:.5e}")
    print(f"predicted 2 gamma <r>_c delta = {A*delta/bohr**3:.6f} A^-3")
    print(f"projected increment*(l+1/2)^2/delta at l=80: {inc80:.4f}")
    print(f"L, (E_L-E)/eV, CI delta/A^-3, projected/A^-3, rel.err, {obs}")
    for L in (0, 1, 2, 4, 5, 6, 9, 13, 14):
        print(f"{L:2d} {(es[L]-E)*hartree:.3e} {ds[L]/bohr**3:.6f} {dproj[L]/bohr**3:.6f} "
              f"{ds[L]/delta-1:+.4f} {fac*ds[L]:.5e}")
    print(f"CI fit L=6..14: remainder coeff {fit_rem[-1]:+.4f}, next order {fit_rem[-2]:+.3f}")
    print(f"CI fit l=6..14: increment coeff {fit_inc[-1]:+.4f}, predicted {-A:+.4f}")
    print(f"exponents L=9 to 14: energy {p_e:.3f}, delta {p_d:.3f}, CI-projected {p_gap:.3f}")
    print(f"(CI-projected)*(L+1)^2/delta at L=14: {gap[14]*225/delta:+.3f}")
    for L in (6, 14):
        ex = (L + 1) * ds[L] - L * ds[L - 1]
        assert abs(ex - delta) < 0.25 * abs(ds[L] - delta)
        print(f"extrapolated L={L-1},{L}: {ex/bohr**3:.6f} A^-3, rel.err {ex/delta-1:+.4f}, "
              f"{obs} {fac*ex:.5e}")
print("all good")
```

It prints:

```
hartree = 27.21139 eV, bohr = 0.529177 A, alpha = 1/137.0360
trap quantum hbar*omega = 13.6057 eV
<r>_c = 0.59711 A, <r^2>_c = 0.42004 A^2, |gamma| = 0.94486 1/A
|2 gamma <r>_c| = 1.12838, gamma^2 <r^2>_c = 0.37500 (dimensionless)
Darwin factor = -6.74582e-04 eV A^3, rate factor = 7.47884 A^3/ns
decay exponent of wave norm, l=30 to 60: 6.000
L for 1 percent from the leading term: 112
--- electron pair ---
reference E = 54.42277 eV, cusp slope = 0.94486 1/A
reference delta = 0.031847 A^-3 = 0.004719 bohr^-3
reference E_D2/eV = -2.14835e-05
predicted 2 gamma <r>_c delta = 0.035936 A^-3
projected increment*(l+1/2)^2/delta at l=80: -1.1379
L, (E_L-E)/eV, CI delta/A^-3, projected/A^-3, rel.err, E_D2/eV
 0 9.343e-01 0.101161 0.100993 +2.1765 -6.82417e-05
 1 7.118e-02 0.052109 0.054410 +0.6362 -3.51518e-05
 2 1.961e-02 0.044570 0.045572 +0.3995 -3.00659e-05
 4 4.019e-03 0.039235 0.039594 +0.2320 -2.64675e-05
 5 2.294e-03 0.037964 0.038215 +0.1921 -2.56101e-05
 6 1.430e-03 0.037069 0.037253 +0.1640 -2.50058e-05
 9 4.810e-04 0.035478 0.035570 +0.1140 -2.39325e-05
13 1.728e-04 0.034430 0.034478 +0.0811 -2.32261e-05
14 1.402e-04 0.034257 0.034299 +0.0757 -2.31090e-05
CI fit L=6..14: remainder coeff +1.1274, next order +0.088
CI fit l=6..14: increment coeff -1.1268, predicted -1.1284
exponents L=9 to 14: energy 3.041, delta 1.011, CI-projected 1.941
(CI-projected)*(L+1)^2/delta at L=14: -0.296
extrapolated L=5,6: 0.031693 A^-3, rel.err -0.0048, E_D2/eV -2.13794e-05
extrapolated L=13,14: 0.031826 A^-3, rel.err -0.0007, E_D2/eV -2.14693e-05
--- electron-positron pair ---
exponent of projection residual, L=20 to 40: 2.967
reference E = 22.85305 eV, cusp slope = -0.94486 1/A
reference delta = 0.696415 A^-3 = 0.103198 bohr^-3
reference rate/ns^-1 = 5.20837e+00
predicted 2 gamma <r>_c delta = -0.785820 A^-3
projected increment*(l+1/2)^2/delta at l=80: 1.1188
L, (E_L-E)/eV, CI delta/A^-3, projected/A^-3, rel.err, rate/ns^-1
 0 1.623e+00 0.242193 0.236629 -0.6522 1.81132e+00
 1 5.157e-01 0.378721 0.391814 -0.4562 2.83239e+00
 2 2.166e-01 0.460078 0.472832 -0.3394 3.44085e+00
 4 6.104e-02 0.544618 0.552235 -0.2180 4.07311e+00
 5 3.749e-02 0.568389 0.574246 -0.1838 4.25089e+00
 6 2.457e-02 0.585904 0.590494 -0.1587 4.38188e+00
 9 8.988e-03 0.618345 0.620812 -0.1121 4.62450e+00
13 3.398e-03 0.640447 0.641756 -0.0804 4.78980e+00
14 2.778e-03 0.644155 0.645301 -0.0750 4.81753e+00
CI fit L=6..14: remainder coeff -1.1259, next order -0.084
CI fit l=6..14: increment coeff +1.1240, predicted +1.1284
exponents L=9 to 14: energy 2.896, delta 0.990, CI-projected 1.892
(CI-projected)*(L+1)^2/delta at L=14: -0.370
extrapolated L=5,6: 0.691000 A^-3, rel.err -0.0078, rate/ns^-1 5.16788e+00
extrapolated L=13,14: 0.696077 A^-3, rel.err -0.0005, rate/ns^-1 5.20585e+00
all good
```
